# Logarithmic repulsion of 180-degree walls in a thin isolated polar sheet: a numerical check

```python
"""
Result under test: two parallel 180-degree walls bounding a reversed strip
(width w) in a thin isolated sheet (thickness d, polarization +-P along its
normal, background permittivity eps0) repel. Per unit wall length
    U(w) = -(P^2/(pi eps0)) [ d^2 ln(1+w^2/d^2) - w^2 ln(1+d^2/w^2)
                              + 4 w d arctan(d/w) ]
and for w >> d the force is f = 2 P^2 d^2 / (pi eps0 w).
U is measured from the uniformly polarized sheet.
The tests use reduced units P = d = eps0 = 1; L is the width of the sheet.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq


# ---------- derived formulas, reduced units ----------
def tail(w):
    """Integral of ln(1+1/u^2) from w to infinity."""
    return 2*np.arctan(1/w) - w*np.log1p(1/w**2)


def energy_formula(w):
    return -(np.log1p(w**2) - w**2*np.log1p(1/w**2)
             + 4*w*np.arctan(1/w))/np.pi


def force_formula(w):
    return 2*tail(w)/np.pi


def force_finite_sheet(w, L):
    return (2*tail(w) - tail((L - w)/2) - tail((L + w)/2))/np.pi


# ---------- electrostatics from the charged faces ----------
def log_primitive(u, z):
    """Antiderivative in u of ln sqrt(u^2+z^2), for z = 0 or z = 1."""
    if z == 0:
        return 0.0 if u == 0 else u*np.log(abs(u)) - u
    return 0.5*u*np.log(u*u + 1) - u + np.arctan(u)


def segments(w, L):
    if w == 0:
        return [(-L/2, L/2, 1)]
    return [(-L/2, -w/2, 1), (-w/2, w/2, -1), (w/2, L/2, 1)]


def top_potential(x, parts):
    total = 0.0
    for a, b, s in parts:
        same_face = log_primitive(x - a, 0) - log_primitive(x - b, 0)
        other_face = log_primitive(x - a, 1) - log_primitive(x - b, 1)
        total += s*(same_face - other_face)
    return -total/(2*np.pi)


def energy_from_charges(w, L):
    parts = segments(w, L)
    return sum(s*quad(top_potential, a, b, args=(parts,), limit=400,
                      epsabs=1e-9, epsrel=1e-12)[0] for a, b, s in parts)


L_test = 400.0
uniform_energy = energy_from_charges(0, L_test)
step = 0.02
for w in (2.0, 10.0, 40.0):
    # energy: the infinite-sheet formula less the pairs beyond the edges
    beyond = 2*quad(lambda x: tail(L_test/2 - x), -w/2, w/2)[0]
    expected = energy_formula(w) + beyond/np.pi
    direct = energy_from_charges(w, L_test) - uniform_energy
    assert abs(direct - expected) < 1e-6
    # force: numerical derivative of the directly computed energy
    slope = (energy_from_charges(w - step, L_test)
             - energy_from_charges(w + step, L_test))/(2*step)
    expected_force = force_finite_sheet(w, L_test)
    assert abs(slope/expected_force - 1) < 1e-4
    # force = 2P times the voltage across the sheet at a wall
    voltage = 2*top_potential(w/2, segments(w, L_test))
    assert abs(2*voltage/expected_force - 1) < 1e-8

# balance between mutual repulsion and the push of the sheet edges
balance = brentq(lambda w: force_finite_sheet(w, L_test), 20, 300)/L_test
assert abs(balance - (np.sqrt(2) - 1)) < 1e-3


# ---------- Fourier route, with background permittivity eps ----------
def force_fourier(w, eps):
    """Force at unit total dipole density (spontaneous part = eps)."""
    def kernel(q):
        if q < 1e-6:
            return 1/(2*eps**2)
        t = np.tanh(q/2)
        return (1/eps - 2*t/(q*(t + eps)))/q
    value = quad(kernel, 0, np.inf, weight='sin', wvar=w,
                 epsabs=1e-9, limlst=200, limit=400)[0]
    return 4*eps**2*value/np.pi


for w in (3.0, 20.0):
    assert abs(force_fourier(w, 1.0)/force_formula(w) - 1) < 1e-5
eps_test, w_eps = 5.0, 50.0
eps_ratio = force_fourier(w_eps, eps_test)*np.pi*w_eps/2
assert abs(eps_ratio - 1) < 5e-4

# ---------- large-separation law, its constant and first correction ----------
w = 20.0
direct_tail = quad(lambda t: np.log1p((t/w)**2)*w/t**2, 0, 1,
                   epsabs=1e-14, epsrel=1e-12)[0]
correction = (1 - direct_tail*w)*6*w**2
assert abs(correction - 1) < 5e-3
log_constant = -energy_formula(300.0)*np.pi/2 - np.log(300.0)
assert abs(log_constant - 1.5) < 1e-5

# ---------- example: suspended polar boron nitride bilayer, rough values ----
P_uC, d_nm, w_nm, sheet_nm, T = 0.3, 0.33, 100.0, 1.0e4, 300.0
half_width_nm, wall_energy = 5.0, 1.0          # nm, eV/nm
P = P_uC*1e-2                                  # C/m^2
dipole = P*d_nm*1e-9                           # C/m
coef = 2*dipole**2/(np.pi*const.epsilon_0)/const.e*1e-9    # eV/nm
unit_energy = P**2*(d_nm*1e-9)**2/const.epsilon_0/const.e*1e-9
force = unit_energy*force_formula(w_nm/d_nm)/d_nm          # eV/nm^2
force_SI = force*const.e*1e18                  # N/m
field_equiv = force_SI/(2*dipole)*1e-8         # MV/cm
release = unit_energy*(energy_formula(w_nm/d_nm)
                       - energy_formula(2*w_nm/d_nm))
kT = const.k*T/const.e


# finite sheet: dipole interaction averaged over walls of finite length
def ribbon_kernel(u, length):
    return (np.sqrt(length**2 + u**2) - u)/(length*u**2)


pair_sum = dblquad(lambda y, yp: (1 + (y - yp)**2)**-1.5, 0, 3, 0, 3)[0]
assert abs(pair_sum/(2*3*ribbon_kernel(1.0, 3.0)) - 1) < 1e-7
finite_factor = w_nm/2*sum(
    quad(ribbon_kernel, w_nm, end, args=(sheet_nm,))[0]
    for end in ((sheet_nm - w_nm)/2, (sheet_nm + w_nm)/2))
width_only = 1 - w_nm/(sheet_nm - w_nm) - w_nm/(sheet_nm + w_nm)


# finite wall width: tanh profile, force from the smeared walls
def form_factor_squared(q):
    a = np.pi*q*half_width_nm/2
    return 1.0 if a < 1e-8 else (a/np.sinh(a))**2


smear_factor = w_nm*quad(form_factor_squared, 0, 12/half_width_nm,
                         weight='sin', wvar=w_nm, epsabs=1e-12,
                         limit=400)[0]
smear_formula = 1 + np.pi**2*half_width_nm**2/(6*w_nm**2)
assert abs(smear_factor - smear_formula) < 1e-4

# short-range attraction of two walls in a quartic double well
R = 8.0
x = np.linspace(-30, 30, 12001)
profile = 1 - np.tanh(x + R/2) + np.tanh(x - R/2)
gradient = -1/np.cosh(x + R/2)**2 + 1/np.cosh(x - R/2)**2
local_energy = np.sum(gradient**2/2 + (1 - profile**2)**2/2)*(x[1] - x[0])
single_wall = 4/3
attraction_direct = local_energy - 2*single_wall
assert abs(attraction_direct/(-12*single_wall*np.exp(-2*R)) - 1) < 0.02


def attraction_force(w):
    return 24*wall_energy/half_width_nm*np.exp(-2*w/half_width_nm)


crossover = brentq(lambda w: attraction_force(w) - coef/w, 10, 100)

# thermal wandering of a wall pinned at both ends: discrete elastic string
n = 199
spacing = sheet_nm/(n + 1)
stiffness = wall_energy/spacing*(2*np.eye(n) - np.eye(n, k=1)
                                 - np.eye(n, k=-1))
variance = kT*np.linalg.inv(stiffness)[n//2, n//2]
assert abs(variance/(kT*sheet_nm/(4*wall_energy)) - 1) < 1e-8

depol_field = P/const.epsilon_0*1e-8           # MV/cm
voltage_drop = dipole/const.epsilon_0          # V
cancel_density = P/const.e*1e-4                # 1/cm^2

# ---------- printed numbers ----------
print("REDUCED UNITS: exact force / (2 P^2 d^2/(pi eps0 w))")
for ratio in (1.0, 3.0, 10.0, 30.0):
    print(f"  w/d = {ratio:4.0f}: {force_formula(ratio)*np.pi*ratio/2:.5f}")
print(f"Constant added to ln(w/d), at w/d = 300: {log_constant:.5f}")
print(f"First correction times -6 w^2/d^2, at w/d = 20: {correction:.4f}")
print(f"Balance width / sheet width, L/d = 400: {balance:.4f}")
print(f"Far force / law, background {eps_test:.0f}, w/d = {w_eps:.0f}: "
      f"{eps_ratio:.5f}")
print("EXAMPLE INPUTS (rough values)")
print(f"  polarization P: {P_uC:.2f} uC/cm2")
print(f"  thickness d: {d_nm:.2f} nm")
print(f"  strip width w: {w_nm:.0f} nm")
print(f"  sheet width and wall length: {sheet_nm:.0f} nm")
print(f"  temperature: {T:.0f} K")
print(f"  wall half-width: {half_width_nm:.1f} nm")
print(f"  wall energy: {wall_energy:.1f} eV/nm")
print("EXAMPLE RESULTS (infinite sheet)")
print(f"  w/d: {w_nm/d_nm:.0f}")
print(f"  dipole density P d: {dipole*1e12:.3f} pC/m")
print(f"  logarithmic coefficient: {coef:.3e} eV/nm")
print(f"  force per wall length: {force:.3e} eV/nm2")
print(f"  the same force: {force_SI*1e6:.3f} uN/m")
print(f"  equivalent field on a wall: {field_equiv:.3e} MV/cm")
print(f"  energy released, w to 2w: {release:.3e} eV/nm")
print(f"  the same for the whole wall length: {release*sheet_nm:.2f} eV")
print(f"  thermal energy kT: {kT:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"  force factor, finite sheet width only: {width_only:.4f}")
print(f"  force factor, finite width and wall length: {finite_factor:.4f}")
print(f"  force factor, finite wall width: {smear_factor:.4f}")
print(f"  short-range attraction at w: {attraction_force(w_nm):.1e} eV/nm2")
print(f"  attraction equals repulsion at: {crossover:.1f} nm")
print(f"  thermal rms displacement at mid-wall: {np.sqrt(variance):.1f} nm")
print(f"  its relative effect on the force: {2*variance/w_nm**2:.4f}")
print(f"  depolarizing field: {depol_field:.2f} MV/cm")
print(f"  voltage drop across the sheet: {voltage_drop:.3f} V")
print(f"  adsorbed charges that cancel P: {cancel_density:.2e} per cm2")
print("no test failed")
```

It prints:

```
REDUCED UNITS: exact force / (2 P^2 d^2/(pi eps0 w))
  w/d =    1: 0.87765
  w/d =    3: 0.98226
  w/d =   10: 0.99834
  w/d =   30: 0.99981
Constant added to ln(w/d), at w/d = 300: 1.50000
First correction times -6 w^2/d^2, at w/d = 20: 0.9990
Balance width / sheet width, L/d = 400: 0.4142
Far force / law, background 5, w/d = 50: 1.00013
EXAMPLE INPUTS (rough values)
  polarization P: 0.30 uC/cm2
  thickness d: 0.33 nm
  strip width w: 100 nm
  sheet width and wall length: 10000 nm
  temperature: 300 K
  wall half-width: 5.0 nm
  wall energy: 1.0 eV/nm
EXAMPLE RESULTS (infinite sheet)
  w/d: 303
  dipole density P d: 0.990 pC/m
  logarithmic coefficient: 4.398e-04 eV/nm
  force per wall length: 4.398e-06 eV/nm2
  the same force: 0.705 uN/m
  equivalent field on a wall: 3.559e-03 MV/cm
  energy released, w to 2w: 3.049e-04 eV/nm
  the same for the whole wall length: 3.05 eV
  thermal energy kT: 0.0259 eV
NEGLECTED EFFECTS
  force factor, finite sheet width only: 0.9800
  force factor, finite width and wall length: 0.9433
  force factor, finite wall width: 1.0042
  short-range attraction at w: 2.0e-17 eV/nm2
  attraction equals repulsion at: 31.9 nm
  thermal rms displacement at mid-wall: 8.0 nm
  its relative effect on the force: 0.0129
  depolarizing field: 3.39 MV/cm
  voltage drop across the sheet: 0.112 V
  adsorbed charges that cancel P: 1.87e+12 per cm2
no test failed
```
